# Appendix: Dynamical transition of the spherical p-spin model

## 1. Model, conventions and premises

Let $s=(s_1,\dots,s_N)$ be real variables on the sphere $\sum_i s_i^2=N$, and let $p\ge 3$ be an integer. The Hamiltonian is

$$H(s)=-\sum_{\alpha}K_\alpha s_\alpha,\qquad s_\alpha=s_{i_1}s_{i_2}\cdots s_{i_p},$$

where $\alpha=(i_1,\dots,i_p)$ runs over all ordered $p$-tuples. The $K_\alpha$ are independent Gaussian variables with mean zero and variance

$$v=\frac{J^2}{2N^{p-1}} .$$

Since $\sum_\alpha s_\alpha s'_\alpha=(s\cdot s')^p$, the covariance of the Hamiltonian is $\mathbb E[H(s)H(s')]=\tfrac12 NJ^2(s\cdot s'/N)^p$. This fixes the meaning of $J$.

Units are chosen with $k_B=1$ and friction coefficient one, so that $H$, $T$ and $J$ are rates. With the force $F_i=-\partial H/\partial s_i$ and the tangential projector $P_{ij}=\delta_{ij}-s_is_j/N$, the Langevin equation in Itô form is

$$ds_i=(-\mu s_i+F_i)\,dt+\sqrt{2T}\sum_jP_{ij}\,dB_j,\qquad \mu=T\Big(1-\frac1N\Big)+\frac{s\cdot F}{N}. \tag{1}$$

The $B_j$ are independent standard Brownian motions. Itô's rule gives $d|s|^2=[-2\mu N+2s\cdot F+2T(N-1)]dt=0$, so the sphere is preserved. Equation (1) is Brownian motion on the sphere with drift $-\nabla H$, and it is reversible with respect to the Gibbs weight $e^{-H/T}$.

Angular brackets average over the noise and over the initial state, and $\mathbb E$ averages over the couplings. Define

$$C(t)=\frac1N\,\mathbb E\langle s(t)\cdot s(0)\rangle,\qquad R(t-u)=\frac1N\sum_j\mathbb E\langle R_{jj}(t,u)\rangle,\qquad R_{jk}(t,u)=\frac{\delta s_j(t)}{\delta h_k(u)},$$

where the field $h_k$ is added to $F_k$ wherever $F$ occurs in (1). The premises are:

1. The initial state $s(0)$ is drawn from the Gibbs weight at the temperature $T$ of the noise.
2. The limit $N\to\infty$ is taken at fixed time, and long times are considered afterwards.
3. In this limit overlaps such as $s(t)\cdot s(u)/N$, the quantity $\mu$ and the trace $\sum_jR_{jj}/N$ concentrate on their averages. Bilinear forms $\sum_{jk}y_jR_{jk}z_k$ with $y,z$ on the sphere are of order $N$.
4. Two independent equilibrium copies with the same couplings have overlap zero. Section 6 shows that this holds for $T\ge T_d$ and in an interval below $T_d$.

## 2. The mean-field equation for the correlation

Multiply (1) by $s_i(0)$, sum over $i$ and average. The noise increment at $t>0$ has zero mean given the past, so

$$\dot C(t)=-\mu C(t)+A(t),\qquad A(t)=\frac1N\,\mathbb E\langle F(t)\cdot s(0)\rangle . \tag{2}$$

Since $F_i=\sum_\alpha K_\alpha\,\partial s_\alpha/\partial s_i$, the average $A$ follows from Gaussian integration by parts, $\mathbb E[K_\alpha X]=v\,\mathbb E[\partial X/\partial K_\alpha]$. The couplings enter $\langle\,\cdot\,\rangle$ in two ways: through the weight of the initial state and through the trajectory that starts from it.

**Initial weight.** Differentiating $e^{-H/T}/Z$ with respect to $K_\alpha$ produces the factor $[s_\alpha(0)-\langle s_\alpha\rangle]/T$. For the first part, let $x=s(t)$ and $z=s(0)$. Then

$$\sum_i z_i\frac{\partial}{\partial x_i}\sum_\alpha x_\alpha z_\alpha=\sum_i z_i\frac{\partial}{\partial x_i}(x\cdot z)^p=p\,(x\cdot z)^{p-1}N .$$

Multiplication by $v/(NT)$ and concentration give $\dfrac{pJ^2}{2T}C^{p-1}(t)$. In the second part, $\langle s_\alpha\rangle$ is written with an independent equilibrium copy $\sigma$. The result contains the factor $(x\cdot\sigma/N)^{p-1}(z\cdot\sigma/N)$, which vanishes by premise 4.

**Trajectory.** A change $\delta K_\alpha$ adds the field $\delta K_\alpha\,\partial s_\alpha/\partial s_k$ to the force at each time $u$. To first order,

$$\frac{\partial s_j(t)}{\partial K_\alpha}=\int_0^t du\sum_kR_{jk}(t,u)\,\frac{\partial s_\alpha(u)}{\partial s_k(u)} .$$

With $x=s(t)$, $y=s(u)$, $z=s(0)$, the required sum over $\alpha$ is

$$\sum_{ijk}z_iR_{jk}\frac{\partial^3(x\cdot y)^p}{\partial x_i\,\partial x_j\,\partial y_k}
=p(p-1)(x\cdot y)^{p-2}(y\cdot z)\sum_jR_{jj}$$
$$\qquad+\,p(p-1)(p-2)(x\cdot y)^{p-3}(y\cdot z)\sum_{jk}y_jR_{jk}x_k+p(p-1)(x\cdot y)^{p-2}\sum_{jk}y_jR_{jk}z_k .$$

The first term is of order $N^p$. By premise 3 the other two are of order $N^{p-1}$ and drop out after multiplication by $v/N=J^2/(2N^p)$. Adding both contributions,

$$A(t)=\frac{pJ^2}{2T}C^{p-1}(t)+\frac{p(p-1)J^2}{2}\int_0^tdu\,C^{p-2}(t-u)R(t-u)C(u). \tag{3}$$

**The multiplier.** At $t=0$ the integral vanishes and $C(0)=1$, so $\mathbb E\langle s\cdot F\rangle/N=A(0)=pJ^2/(2T)$. The definition of $\mu$ in (1) then gives

$$\mu=T+\frac{pJ^2}{2T}. \tag{4}$$

## 3. Use of the fluctuation-dissipation theorem

Let a constant field $h$ act on $s_j$ until time $0$ and then be removed. The state at time $0$ has the weight $e^{-(H-hs_j)/T}$. To first order in $h$, the subsequent mean obeys

$$\langle s_i(\tau)\rangle_h-\langle s_i\rangle=\frac hT\big[\langle s_i(\tau)s_j(0)\rangle-\langle s_i\rangle\langle s_j\rangle\big]=h\int_\tau^\infty dv'\,\langle R_{ij}(v')\rangle .$$

The first equality expands the initial weight, and the second is linear response. Differentiating with respect to $\tau$, setting $i=j$ and averaging over $j$ and the couplings gives, for $\tau>0$,

$$R(\tau)=-\frac1T\,\dot C(\tau). \tag{5}$$

Define $M(\tau)=\tfrac12pJ^2C^{p-1}(\tau)$. By (5),

$$\frac{p(p-1)J^2}{2}C^{p-2}(\tau)R(\tau)=-\frac1T\dot M(\tau).$$

Because $-\dot M(t-u)=\partial_uM(t-u)$, the integral in (3) can be integrated by parts:

$$\frac1T\int_0^tdu\,\big[\partial_uM(t-u)\big]C(u)=\frac1T\big[M(0)C(t)-M(t)\big]-\frac1T\int_0^tdu\,M(t-u)\dot C(u).$$

The term $-M(t)/T$ cancels the initial-state term in (3). By (4), $M(0)C(t)/T$ cancels the part $pJ^2/(2T)$ of $\mu$ in (2). What remains is

$$\boxed{\;\dot C(t)=-T\,C(t)-\frac{pJ^2}{2T}\int_0^tdu\,C^{p-1}(t-u)\,\dot C(u),\qquad C(0)=1\;} \tag{6}$$

With the dimensionless time $\theta=Tt$ this becomes

$$\frac{dC}{d\theta}+C+\kappa\int_0^\theta d\theta'\,C^{p-1}(\theta-\theta')\frac{dC}{d\theta'}=0,\qquad \kappa=\frac{pJ^2}{2T^2},$$

which is the schematic mode-coupling equation $F_{p-1}$: its memory kernel is the monomial $\kappa C^{p-1}$.

## 4. The long-time limit

The generator of a reversible process is self-adjoint and non-positive in the space weighted by the equilibrium measure. At finite $N$ the autocorrelation is therefore a superposition of exponentials $e^{-\lambda t}$ with $\lambda\ge0$ and non-negative weights. Averaging over couplings preserves this form, and by Bernstein's theorem so does the pointwise limit $N\to\infty$. Hence $C$ is non-negative, non-increasing and convex, and the limit $q=\lim_{t\to\infty}C(t)$ exists. Equation (6) gives $\dot C(0^+)=-T\neq0$, so $C$ is not constant and $\dot C(t)<0$ at every finite $t$.

As $t\to\infty$, $\dot C(t)\to0$. In the integral, $C^{p-1}(t-u)$ is bounded by one and tends to $q^{p-1}$ at fixed $u$, while $|\dot C|$ is integrable. Dominated convergence gives

$$\int_0^tdu\,C^{p-1}(t-u)\dot C(u)\;\longrightarrow\;q^{p-1}\int_0^\infty du\,\dot C(u)=-q^{p-1}(1-q).$$

Equation (6) thus requires

$$Tq=\frac{pJ^2}{2T}\,q^{p-1}(1-q).$$

Either $q=0$, or

$$T^2=w(q),\qquad w(q)=\frac{pJ^2}{2}\,q^{p-2}(1-q). \tag{7}$$

**Selection of the root.** Suppose (7) has a root $q_*$ in $(0,1)$, and suppose $C$ reaches $q_*$ at a finite time $t_1$. For $0<u<t_1$, monotonicity gives $C(t_1-u)>C(t_1)=q_*$. Since $-\dot C>0$, equation (6) at $t_1$ implies

$$\dot C(t_1)>-Tq_*+\frac{pJ^2}{2T}q_*^{p-1}\int_0^{t_1}du\,[-\dot C(u)]=-Tq_*+\frac{pJ^2}{2T}q_*^{p-1}(1-q_*)=0 .$$

This contradicts $\dot C(t_1)<0$. The correlation starts at one and can never reach a root of (7). Its limit is therefore at least as large as the largest root, and since the limit must itself solve the long-time condition, it equals the largest root.

## 5. The transition

The function $w$ vanishes at $q=0$ and $q=1$ and is positive between them. Its derivative,

$$w'(q)=\frac{pJ^2}{2}\,q^{p-3}\big[(p-2)-(p-1)q\big],$$

has one zero in $(0,1)$, which is the maximum. The dynamical transition is the highest temperature at which (7) has a root:

$$\boxed{\;q_d=\frac{p-2}{p-1},\qquad T_d^2=w(q_d)=\frac{pJ^2}{2}\,\frac{(p-2)^{p-2}}{(p-1)^{p-1}}\;} \tag{8}$$

For $T>T_d$ there is no root and $C(t)\to0$. At $T=T_d$ the limit is $q_d$. For $T<T_d$, within the range of premise 4, there are two roots $q_-<q_d<q_+$, and $C(t)\to q_+$. The long-time correlation thus jumps from zero to $q_d$ when the temperature is lowered to $T_d$.

The growth of $q_+$ below $T_d$ follows from the second derivative at the maximum,

$$w''(q_d)=-\frac{(p-1)^3}{p-2}\,T_d^2 .$$

Inserting $w(q)=T_d^2+\tfrac12w''(q_d)(q-q_d)^2+\dots$ into (7) gives, to leading order as $T\to T_d$ from below,

$$q_+-q_d=\sqrt{\frac{2(p-2)}{(p-1)^3}}\;\sqrt{1-\frac{T^2}{T_d^2}} . \tag{9}$$

For $p=3$, $q_d=1/2$ and $T_d=\sqrt{3/8}\,J$, or 0.612 $J$. For $p=4$, $q_d=2/3$ and $T_d=\sqrt{8/27}\,J$, or 0.544 $J$.

## 6. Vanishing overlap of independent copies

Talagrand's criterion for the spherical model without external field states that the equilibrium phase is replica symmetric, with zero overlap between independent copies, if

$$G(q)=\frac{J^2q^p}{2T^2}+\ln(1-q)+q<0\qquad\text{for }0<q<1 .$$

Here $G(0)=0$ and

$$G'(q)=\frac{pJ^2q^{p-1}}{2T^2}-\frac{q}{1-q}=\frac{q}{1-q}\left[\frac{w(q)}{T^2}-1\right]. \tag{10}$$

For $T\ge T_d$ the bracket is non-positive and vanishes at most at $q_d$. Thus $G$ decreases from zero and is negative on $(0,1)$, which proves premise 4 in this range.

For $T<T_d$, equation (10) shows that $G$ falls up to $q_-$, rises up to $q_+$ and falls again. The criterion then reduces to $G(q_+)<0$. As $T\to T_d$, $G(q_+)$ tends to the negative value of $G(q_d)$ at $T_d$. By continuity the criterion also holds in an interval below $T_d$, where the plateau $q_+$ is therefore an equilibrium property of the dynamics.

## 7. Four-mode coupling in a model ZnO powder random laser

Consider a model laser with $N$ modes, each described by a real amplitude $a_k$ such that $a_k^2$ is its photon number. The phases are thus restricted to $0$ and $\pi$. Gain saturation is assumed to fix the total photon number, $\sum_ka_k^2=Nn$, where $n$ is the mean photon number per mode. All quadruplets are coupled through the rate functional

$$\Phi(a)=-\sum_{jklm}K_{jklm}\,a_ja_ka_la_m,\qquad \mathbb E[K_{jklm}^2]=\frac{g^2}{2N^3},$$

with independent Gaussian couplings of mean zero. The amplitudes follow the gradient flow of $\Phi$ on this sphere, with white noise of strength $2W$ from spontaneous emission.

Substitute $a_k=\sqrt n\,s_k$. The force on $s_k$ is

$$-\frac1{\sqrt n}\frac{\partial\Phi(a)}{\partial a_k}=-n\,\frac{\partial\Phi(s)}{\partial s_k},$$

and the noise strength for $s_k$ is $2W/n$. This is the spherical model with

$$p=4,\qquad J=ng,\qquad T=\frac Wn,\qquad \frac TJ=\frac{W}{gn^2}.$$

Raising the photon number therefore lowers $T/J$. The condition $T=T_d$ with $T_d/J=\sqrt{8/27}$ gives the threshold

$$n_d=\left(\frac{W}{g}\sqrt{\frac{27}{8}}\right)^{1/2},\qquad \frac{T}{T_d}=\left(\frac{n_d}{n}\right)^2, \tag{11}$$

where $T_d$ in the second relation is evaluated with the coupling $J=ng$ at the same $n$.

Take an assumed noise rate $W=$ 10¹² s⁻¹ and an assumed coupling rate $g=$ 10⁹ s⁻¹. Equation (11) gives $n_d=$ 42.9 photons per mode. As a further assumption, the photon energy of every mode is set equal to the band gap of wurtzite ZnO, 3.44 eV (compiled value, Miglio 2020). The energy stored per mode at the transition is then 147 eV. The initial decay time of the correlation, $1/T=n_d/W$, is 42.9 ps.

Now let the photon number be $n=$ 1.02 $n_d$. Equation (7) becomes

$$q^2(1-q)=\frac4{27}\left(\frac{n_d}{n}\right)^4,$$

whose largest root is $q_+=$ 0.768. At this root $G(q_+)=$ −0.0576, which is negative, so premise 4 holds. In this model the amplitude correlation decays to zero for $n<n_d$, levels off at $2/3$ for $n=n_d$, and levels off at 0.768 for the chosen photon number above the transition.